# Band-edge shifts in a compressively strained GaInP well on GaAs

## Problem

A GaInP well is grown coherently on (001) GaAs, so it takes the in-plane lattice constant of the substrate. Its in-plane strain is $\varepsilon_{xx}=\varepsilon_{yy}=s$ with $s$ = −0.01. Negative strain means compression. There are no shear strains, and the layer is free of stress along the growth axis $z$.

The alloy is modelled as a zinc-blende crystal with a direct gap at $\Gamma$. All its material parameters are assumed:

| Quantity | Symbol | Assumed value |
|---|---|---|
| Unstrained gap | $E_g$ | 1.9 eV |
| Spin-orbit splitting | $D$ | 0.1 eV |
| Hydrostatic deformation potential of the gap | $a=a_c-a_v$ | −7.5 eV |
| Shear deformation potential | $b$ | −1.8 eV |
| Stiffness ratio | $C_{12}/C_{11}$ | 0.5 |

Find, at $k=0$ and without confinement energies:

1. the gap from the conduction band to the heavy hole (C-HH);
2. the gap from the conduction band to the light hole (C-LH);
3. the HH-LH splitting, and its upper bound under compression for this $D$.

**Conventions.** Energies are electron energies, so a higher valence edge means a smaller gap. Zero is the unstrained valence-band top. A volume change moves the conduction edge by $a_c\,\mathrm{Tr}\,\varepsilon$ and all valence edges by $a_v\,\mathrm{Tr}\,\varepsilon$. The strain terms are linear in strain and independent of spin.

## Solution

### Step 1: strain

Zero stress along $z$ requires $C_{11}\varepsilon_{zz}+2C_{12}s=0$, hence

$$\varepsilon_{zz}=-2\frac{C_{12}}{C_{11}}s,\qquad \mathrm{Tr}\,\varepsilon=2\left(1-\frac{C_{12}}{C_{11}}\right)s .$$

The numbers are $\varepsilon_{zz}$ = 0.0100 and $\mathrm{Tr}\,\varepsilon$ = −0.0100. The hydrostatic change of the gap is

$a\,\mathrm{Tr}\,\varepsilon$ = (−7.5 eV)(−0.0100) = 75.0 meV.

### Step 2: valence Hamiltonian

The valence states are built from the orbitals $X,Y,Z$, which carry angular momentum $L=1$ (in units of $\hbar$). Apart from the hydrostatic term, the Pikus–Bir strain term and the spin-orbit term are

$$H=-3b\sum_i\left(L_i^2-\tfrac{2}{3}\right)\varepsilon_{ii}+\frac{D}{3}\left(\mathbf L\cdot\boldsymbol\sigma-1\right),$$

where $\boldsymbol\sigma$ holds the Pauli matrices. Since $L_i^2$ is 0 on the orbital along $i$ and 1 on the other two, strain moves $X$ and $Y$ by $-Q$ and $Z$ by $+2Q$, with

$$Q=-b(s-\varepsilon_{zz})=-b\left(1+2\frac{C_{12}}{C_{11}}\right)s .$$

Here

$Q$ = −(−1.8 eV)(1 + 2 × 0.5)(−0.01) = −36.0 meV.

### Step 3: valence edges

Label the states by $L_z$ and spin. The heavy hole $|1,\uparrow\rangle$ has $\mathbf L\cdot\boldsymbol\sigma=1$ and couples to no other state, so

$$E_{HH}=-Q .$$

The states $|1,\downarrow\rangle$ and $|0,\uparrow\rangle$ mix through

$$\begin{pmatrix}-Q-\tfrac{2D}{3} & \tfrac{\sqrt2 D}{3}\\ \tfrac{\sqrt2 D}{3} & 2Q-\tfrac{D}{3}\end{pmatrix}.$$

Time reversal gives the other three states the same energies. The trace is $Q-D$ and the determinant is $-Q(2Q+D)$, so

$$E^2-(Q-D)E-Q(2Q+D)=0 .$$

The root that vanishes at $Q=0$ is the light hole:

$$E_{LH}=\tfrac12\left[Q-D+\sqrt{D^2+2DQ+9Q^2}\right].$$

For $|Q|\ll D$ it expands to $E_{LH}\approx Q+2Q^2/D$. In this well $|Q|/D$ = 0.360, so the full root is used:

- $E_{HH}$ = 36.0 meV
- $E_{LH}$ = −7.87 meV

The second-order form would give −10.1 meV, and the linear term alone −36.0 meV.

### Step 4: gaps

Subtracting each valence edge from the conduction edge gives

$$E_{C\text{-}HH}=E_g+2a\left(1-\frac{C_{12}}{C_{11}}\right)s+Q,$$

$$E_{C\text{-}LH}=E_g+2a\left(1-\frac{C_{12}}{C_{11}}\right)s-E_{LH}.$$

With the values above:

- C-HH: 1.9 eV + (0.0750 eV) + (−0.0360 eV) = **1.939 eV**
- C-LH: 1.9 eV + (0.0750 eV) − (−0.00787 eV) = **1.983 eV**

The heavy hole is the top valence edge. The C-HH gap is larger than $E_g$ because the hydrostatic increase exceeds $|Q|$.

### Step 5: splitting and its bound

The splitting is

$E_{HH}-E_{LH}$ = 36.0 meV − (−7.87 meV) = **43.9 meV**.

For compression with $b<0$, write $q=-Q>0$. Then

$$E_{HH}-E_{LH}=\tfrac12\left[3q+D-\sqrt{\left(3q-\tfrac{D}{3}\right)^2+\tfrac{8D^2}{9}}\right]<\frac{2D}{3},$$

because the square root is larger than $3q-D/3$. The splitting tends to this bound as $q\to\infty$ within the model. For the assumed $D$ the bound is **66.7 meV**.

Dropping the $2Q^2/D$ term and all higher ones would give a splitting of $2|Q|$ = 72.0 meV, which lies above the bound. At this strain the linear form therefore can't be used for the splitting.